Dear colleague,

A compressed film that buckles into a long straight blister carries, on its outer surface along the crest, the transverse stress

σ_s = σ_c [2√(3(σ/σ_c − 1)) − 1],  σ ≥ σ_c.  (1)

Here σ > 0 is the size of the equibiaxial compression in the bonded film and σ_c is its value at buckling. The stress σ_s is counted positive in tension. It changes from compression to tension at σ/σ_c = 13/12. Below are two derivations, their assumptions, and the numbers for a model carbon hard mask on an oxide-covered silicon wafer.


CONVENTIONS

The blister occupies −b ≤ x ≤ b and is uniform along y. The film has thickness h, Young's modulus E and Poisson ratio ν. Let z run outward from its midplane, and let w(x) be the outward deflection and u(x) the midplane displacement along x. Both are measured from the flat, stressed state. The edges are clamped: u = w = w′ = 0 at x = ±b. The length along y does not change, so the stiffness across the blister is E′ = E/(1 − ν²), and the bending stiffness is D = E′h³/12. The transverse stress is

σ_xx = −σ + E′(e − z w″),  e = u′ + w′²/2.  (2)


FIRST DERIVATION: BALANCE OF FORCES AND MOMENTS

Let N = ∫σ_xx dz be the force and M = ∫σ_xx z dz = −D w″ the moment, both per unit length along y. No traction acts on the film's faces. Balance along x makes N constant; write N = −P. Balance of moments and of vertical forces gives M″ + N w″ = 0, or

D w⁗ + P w″ = 0.  (3)

Multiplying by w and integrating with the clamped conditions gives D∫w″² dx = P∫w′² dx, so a buckled film has P > 0. With k² = P/D,

w = C₀ + C₁x + C₂ cos kx + C₃ sin kx.

The even part meets the edge conditions when sin kb = 0, first at kb = π. The odd part needs sin kb − kb cos kb = 0. As a function of kb, the left side starts at zero and has derivative kb sin kb, which is positive between 0 and π. There is therefore no odd solution up to kb = π. The branch with the smallest load is

w = (A/2)[1 + cos(πx/b)],  P = π²D/b² = σ_c h,
σ_c = (π²/12) E′(h/b)².  (4)

The mean stress through the thickness thus stays at −σ_c after buckling. Equation (2), averaged over z, then reads E′e = σ − σ_c. Integrate it across the blister. The term u′ drops out because u vanishes at both edges, and ∫w′² dx = π²A²/(4b), so

σ − σ_c = π²E′A²/(16b²) = (3/4) σ_c (A/h)²,
A = h √[(4/3)(σ/σ_c − 1)].  (5)

Now find the crest moment. Integrating M″ = P w″ once gives M′ = P w′ plus a constant, which is zero because M′ and w′ both vanish at the crest by symmetry. Hence M − P w is constant. At x = b/2 the curvature and moment vanish while w = A/2. Therefore

M = P(w − A/2),  M(0) = PA/2 = σ_c hA/2.

The bending stress is linear in z, so at z = h/2 it equals 6M(0)/h² = 3σ_c A/h. Adding the mean stress and using (5),

σ_s = −σ_c + 3σ_c A/h = σ_c[2√(3(σ/σ_c − 1)) − 1].


SECOND DERIVATION: A LOWER BOUND ON THE ENERGY

This route starts again from (2) and uses neither the differential equation nor its solution. Relative to the flat film, the elastic energy per unit length along y is

U = h∫(−σe + E′e²/2) dx + (D/2)∫w″² dx.

Let q be the mean of e across the blister. Since u vanishes at both edges, q = (1/4b)∫w′² dx. Two inequalities bound U from below.

(a) The mean of e² is at least q², with equality when e is uniform. A suitable u(x) makes it uniform for any w.

(b) The slope w′ vanishes at both edges and has zero mean, because w is zero at both edges. Its Fourier series with period 2b has no constant term, and differentiation multiplies the n-th harmonic by nπ/b in size. Hence ∫w″² dx ≥ (π/b)²∫w′² dx = 4π²q/b, with equality for the first harmonic alone.

Define σ_c = π²D/(hb²), which is the value in (4). Then

U ≥ 2bh[(σ_c − σ)q + E′q²/2].

For σ ≤ σ_c the right side is smallest at q = 0, the flat film. For σ > σ_c it is smallest at

q = (σ − σ_c)/E′,  U = −bh(σ − σ_c)²/E′.

The bound is reached when w′ is a first harmonic that vanishes at the edges, so w′ is proportional to sin(πx/b). Integration gives w = (A/2)[1 + cos(πx/b)], with A > 0 because the film lifts outward. The definition of q gives A = 4b√q/π.

The strain change at the outer crest is

q − (h/2)w″(0) = q + π²hA/(4b²) = q + (πh/b)√q.

Since πh/b = √(12σ_c/E′), equation (2) yields

σ_s = −σ + E′q + √(12σ_c E′q)
  = −σ_c + √[12σ_c(σ − σ_c)],

which is (1) again.


WHAT EACH ROUTE ASSUMES

Both routes assume an isotropic, linearly elastic thin film, small slopes (w′² much less than 1), a rigid substrate, clamped edges at a fixed width, no pressure difference across the film and no variation along y.

The force route also assumes that the blister lies on the branch with the smallest buckling load. It establishes equilibrium on that branch and does not test stability.

The energy route assumes instead that the film settles in the state of least elastic energy. Its bound covers every clamped shape with finite bending energy, so the cosine profile is a result and no trial shape is needed.


FROM TENSION TO A CRACK

Equation (1) rises with σ/σ_c from −σ_c at buckling. It vanishes when 12(σ/σ_c − 1) = 1, hence at 13/12. Suppose that a ridge crack starts when σ_s reaches a local strength σ_f > 0. Passing 13/12 is then necessary but not sufficient. Solving σ_s = σ_f gives the cracking threshold

σ/σ_c = 1 + (1 + σ_f/σ_c)²/12.  (6)

The crest has a rival. From (2) and the cosine profile, the underside of the film at x = ±b carries the same tension σ_s. Equation (1) alone therefore does not decide between a ridge crack and an edge crack.

If the film stress is fixed and the width varies, set σ_c/σ = (1 − cos θ)/2 with 0 < θ < π. Equation (1) becomes

σ_s/σ = √3 sin θ + (1/2)cos θ − 1/2 ≤ (√13 − 1)/2.  (7)

The maximum lies at cos θ = 1/√13. Under this strength criterion, a film with σ_f above 1.30 σ does not crack at the ridge for any blister width.


NUMBERS FOR A MODEL HARD MASK

Take a diamond-like carbon film with assumed E = 200 GPa, assumed ν = 0.2 and assumed strength σ_f = 1 GPa. Let h = 100 nm, b = 2000 nm and σ = 1 GPa. The results belong to this model.

Buckling stress σ_c: 0.428 GPa
Ratio σ/σ_c: 2.33
Crest height A: 133 nm
Largest squared slope: 0.011
Film stress at which the crest turns tensile: 0.464 GPa
Film stress at the cracking threshold (6): 0.825 GPa
Crest stress σ_s: 1.29 GPa

The crest stress exceeds the assumed strength, so the criterion predicts a crack at this width. At the same film stress, the crest turns tensile once b exceeds 1360 nm, and its tension peaks at b = 2180 nm with the value 1.30 GPa.